# Why fourfold interfaces forbid quadratic in-plane anisotropy and Fe/GaAs(001) permits it

**Q:** I grow thin iron films on GaAs(001). Both crystals are cubic, and I expected [110] and [1-10] to be equivalent. My magnetization prefers [110]. What does symmetry say about a preference of this kind?

**A:** Start with the energy of a uniformly magnetized film in zero field, as a function of the unit vector $\mathbf m$ along the magnetization. Time reversal turns $\mathbf m$ into $-\mathbf m$ and leaves the energy unchanged, so odd powers of $\mathbf m$ are absent. For $\mathbf m$ in the film plane, the lowest term that can depend on direction is

$$E_2=K_{xx}m_x^2+2K_{xy}m_xm_y+K_{yy}m_y^2 ,$$

where $x$ and $y$ are the cubic axes [100] and [010].

Suppose the film with its interfaces has a fourfold axis along the normal. A quarter turn takes $(m_x,m_y)$ to $(-m_y,m_x)$, and the energy becomes

$$E_2'=K_{xx}m_y^2-2K_{xy}m_xm_y+K_{yy}m_x^2 .$$

This must equal $E_2$ for every $\mathbf m$. Comparing the coefficients of $m_x^2$ gives $K_{xx}=K_{yy}$, and those of $m_xm_y$ give $K_{xy}=-K_{xy}=0$. Hence $E_2=K_{xx}(m_x^2+m_y^2)=K_{xx}$, the same for all in-plane directions. The quadratic term may exist, but it selects no axis in the plane.

**Q:** Does that make a fourfold film isotropic in its plane?

**A:** No. Let $\phi$ be the angle of $\mathbf m$ from [110]. A quarter turn replaces $\phi$ by $\phi+90^\circ$, so $\cos2\phi$ changes sign and is forbidden, whatever power of $\mathbf m$ it comes from. But $\cos4\phi$ is unchanged and is allowed. It needs four powers of $\mathbf m$, and it is the familiar cubic anisotropy. It treats [110] and [1-10] alike, so it cannot explain your preference.

**Q:** Then GaAs must break the fourfold axis. How, if it is cubic?

**A:** Look at the bonds. Take a Ga atom at the origin. Its four As neighbours lie along $(1,1,1)$, $(-1,-1,1)$, $(1,-1,-1)$ and $(-1,1,-1)$. The first two point upwards and lie in the plane that contains [110] and the normal. Seen from an As atom all the vectors are reversed, so its upward bonds are $(-1,1,1)$ and $(1,-1,1)$. They lie in the plane that contains [1-10].

A plain quarter turn maps the upward bonds of As onto directions where it has none. In the bulk, a quarter turn combined with $z\to-z$ does restore the bonds. That operation also turns an in-plane magnetization by 90°, so in bulk GaAs the quadratic term selects no in-plane axis either. An interface distinguishes up from down, and the combined operation is lost.

Of the eight operations of the square, an ideal Fe(001) film keeps eight and ideal Fe on As-terminated GaAs(001) keeps four: the identity, the half turn, and the two mirrors whose planes contain the normal and either [110] or [1-10]. This is the point group $C_{2v}$.

**Q:** What do those four operations allow?

**A:** Use axes along the bonds' own directions: $X$ along [110] and $Y$ along [1-10]. The half turn gives $\mathbf m\to-\mathbf m$ in the plane, which any quadratic form survives. The mirrors do more. Magnetization is an axial vector: a mirror preserves its component normal to the mirror plane and reverses the components within the plane. The mirror containing $X$ and the normal therefore gives $m_X\to-m_X$, $m_Y\to m_Y$. The product $m_Xm_Y$ changes sign, so $K_{XY}=0$. Nothing relates $K_{XX}$ to $K_{YY}$, and

$$E_2=K_{XX}\cos^2\phi+K_{YY}\sin^2\phi
=\frac{K_{XX}+K_{YY}}2-\frac{K_{\rm int}}2\cos2\phi,$$

$$K_{\rm int}=K_{YY}-K_{XX}=E_{[1\bar10]}-E_{[110]} .$$

Here I used $\cos^2\phi=(1+\cos2\phi)/2$ and $\sin^2\phi=(1-\cos2\phi)/2$. A positive $K_{\rm int}$ favours [110]. In the cubic axes the same result reads $K_{xx}=K_{yy}$ with $K_{xy}=-K_{\rm int}/2$ free.

**Q:** So the twofold axis permits the effect, and the mirrors fix its axes?

**A:** The loss of the fourfold axis permits the effect, and the mirrors fix its axes. With the half turn alone all three constants of $K$ are free, and the easy axis may point anywhere in the plane.

**Q:** Permission is not a mechanism. What makes the electrons notice the bonds?

**A:** Spin-orbit coupling links the spin direction to the orbitals, and the bonds change the orbital energies. I will use a small model: one Fe atom with five $d$ orbitals, a fixed exchange splitting $\Delta_{\rm ex}=2$ eV, and coupling $\xi\,\mathbf L\cdot\mathbf s$ with $\xi=0.05$ eV and $\mathbf L$ in units of $\hbar$. Seven electrons fill the five majority-spin orbitals and the two lowest minority-spin orbitals. The anisotropy is the change in the sum of occupied one-electron energies.

Before the As bonds are added, the levels are 0 for $XZ$ and $YZ$, 1.0 eV for $Z^2$, 0.8 eV for $XY$ and 1.2 eV for $X^2-Y^2$. The last two are the cubic-axis orbitals $x^2-y^2$ and $xy$, because $XY=(x^2-y^2)/2$ and $X^2-Y^2=2xy$. I take $Z$ along the normal, in the sense that makes $X,Y,Z$ right-handed; its sign does not affect the energies.

An As bond along the unit vector $\mathbf n$ raises the $d$ orbital pointing along it by $w=0.06$ eV. The two bonds have $\mathbf n=(0,\pm\sqrt{2/3},\sqrt{1/3})$. The orbital along $\mathbf n$ is proportional to

$$3(\mathbf n\cdot\mathbf r)^2-r^2=Y^2-X^2\pm2\sqrt2\,YZ .$$

The normalized orbitals are $N\,YZ$ and $(N/2)(X^2-Y^2)$, with a common $N$, so the bond orbital is

$$|\sigma_\pm\rangle=-\sqrt{\tfrac13}\,|X^2-Y^2\rangle\pm\sqrt{\tfrac23}\,|YZ\rangle .$$

In $w\sum_\pm|\sigma_\pm\rangle\langle\sigma_\pm|$ the cross terms cancel. $YZ$ rises by $4w/3=0.08$ eV, $X^2-Y^2$ rises by $2w/3=0.04$ eV, and $XZ$ does not move. The bonds have split a pair that a fourfold axis would keep degenerate.

**Q:** How does that splitting reach the magnetization?

**A:** Through second-order perturbation theory. The orbitals are real and $\mathbf L$ is imaginary and Hermitian, so its diagonal elements vanish and there is no first-order energy. In second order,

$$E^{(2)}=-\sum_{o,u}\frac{|\langle u|\xi\mathbf L\cdot\mathbf s|o\rangle|^2}{\varepsilon_u-\varepsilon_o},$$

with $o$ occupied and $u$ empty.

If the spin does not flip, the matrix element of $\mathbf s$ is $\pm\mathbf m/2$. The numerator is $(\xi^2/4)|\langle u|\mathbf L\cdot\mathbf m|o\rangle|^2$, which is quadratic in $\mathbf m$.

If the spin flips, only the components of $\mathbf L$ along two unit vectors $\mathbf e_1,\mathbf e_2$ perpendicular to $\mathbf m$ contribute, with spin factors $1/2$ and $\pm i/2$. Write $\langle u|\mathbf L\cdot\mathbf e_j|o\rangle=i\ell_j$ with $\ell_j$ real. The numerator is $(\xi^2/4)|i\ell_1\mp\ell_2|^2=(\xi^2/4)(\ell_1^2+\ell_2^2)$. This equals $\xi^2/4$ times the full sum $\sum_a|\langle u|L_a|o\rangle|^2$ minus $|\langle u|\mathbf L\cdot\mathbf m|o\rangle|^2$. The full sum does not depend on $\mathbf m$, so flips enter the anisotropy with the opposite sign:

$$E^{(2)}=\text{const}-\frac{\xi^2}{4}\Big[\sum_{\rm same}-\sum_{\rm flip}\Big]\frac{|\langle u|\mathbf L\cdot\mathbf m|o\rangle|^2}{\varepsilon_u-\varepsilon_o}.$$

**Q:** Can you put numbers into this by hand?

**A:** We need the action of $\mathbf L$ on the occupied minority pair. From $L_X=-i(Y\partial_Z-Z\partial_Y)$ and $L_Y=-i(Z\partial_X-X\partial_Z)$, with normalized orbitals,

$$L_X|YZ\rangle=i\big(\sqrt3|Z^2\rangle+|X^2-Y^2\rangle\big),\quad L_X|XZ\rangle=-i|XY\rangle,$$

$$L_Y|XZ\rangle=-i\big(\sqrt3|Z^2\rangle-|X^2-Y^2\rangle\big),\quad L_Y|YZ\rangle=i|XY\rangle .$$

For the first, $L_X(YZ)=i(Z^2-Y^2)$, and $Z^2-Y^2=\frac12(2Z^2-X^2-Y^2)+\frac12(X^2-Y^2)$. The normalized $Z^2$ orbital is $(N/2\sqrt3)(2Z^2-X^2-Y^2)$, which supplies the $\sqrt3$. The others follow in the same way.

The same-spin sums, in eV$^{-1}$, are

$$S_X=\frac3{1-0.08}+\frac1{1.24-0.08}+\frac1{0.8}=5.373,$$

$$S_Y=\frac3{1}+\frac1{1.24}+\frac1{0.8-0.08}=5.195 .$$

For spin flips from the full majority shell, the same matrix elements appear and every denominator grows by 2 eV. This gives $F_X=1.701$ and $F_Y=1.676$. The components $L_X$ and $L_Y$ do not connect $Z^2$, $XY$ and $X^2-Y^2$ to each other, so no further flips enter the in-plane difference. Then

$$K_{\rm int}=\frac{\xi^2}4\big[(S_X-S_Y)-(F_X-F_Y)\big]
=6.25\times10^{-4}\times0.1529\ \text{eV}\approx96\ \mu\text{eV}$$

per bonded Fe atom. Diagonalizing the full model gives 95.8 µeV against 95.6 µeV in second order, a relative difference of 0.2%. Such close agreement is particular to these levels: with $XY$ at 0.4 eV instead of 0.8 eV, the second-order formula gives $-206$ µeV and diagonalization $-178$ µeV.

**Q:** How do I know the effect comes from the twofold arrangement, rather than from bonding as such?

**A:** Replace the two bonds by four of half the strength, the extra pair turned by 90°. The average shift of the five levels is unchanged, but $XZ$ and $YZ$ are degenerate again. Diagonalization then gives a $\cos2\phi$ amplitude of zero within rounding, compared with $-47.9$ µeV for two bonds. A $\cos4\phi$ amplitude of $-0.77$ µeV remains.

That remainder is small because it starts at fourth order in $\xi$. At order $n$ there are $n$ factors of $\mathbf L$, whose vector indices can be contracted with at most $n$ factors of $\mathbf m$; $\cos4\phi$ needs four. The computed power of $\xi$ is 3.97, measured at small but finite coupling.

**Q:** What if the bond plane is turned instead?

**A:** A turn by 90° reverses the sign, to $-95.8$ µeV. Equal areas of the two orientations with otherwise equal bonding therefore cancel. On GaAs the turned plane belongs to the other termination, Ga instead of As. The bonding then differs, and symmetry does not guarantee complete cancellation. The model contains no Fe–Ga bond, and the starting surface need not fix the termination of the grown interface, so this reversal does not predict an easy [1-10] axis on Ga-rich surfaces.

A turn by 20°, with the square field of the other levels held fixed, removes the mirrors. The axis of the twofold term then leaves [110] by 29°, not by 20°; with the small fourfold term included, the energy minimum lies at 28°. The turned bond field has one part that varies as $\cos2\phi$ and one that varies as $\sin2\phi$. The square field has different energies for $XY$ and $X^2-Y^2$, so it does not respond equally to the two parts, and the easy axis need not follow the bonds.

**Q:** Does symmetry at least explain why [110] wins over [1-10]?

**A:** No. It permits a difference and leaves its sign open. If the $XY$ level is moved from 0.8 to 0.4 eV, with everything else fixed, $K_{\rm int}$ becomes $-178$ µeV and [1-10] is easy. This term enters $S_X$ and $S_Y$ with the opposite tendency to the $Z^2$ term, and a smaller denominator makes it dominate.

**Q:** My films are several atomic layers thick. When does the interface control them?

**A:** I count one bonded Fe atom per surface cell of area $a^2/2=0.160$ nm², with $a=0.565$ nm for GaAs: the atom that continues the tetrahedral bonds of As. The ideal cell has a second interface Fe atom at the same distance from As, with its As neighbours in the plane of [110]. The model neglects its bonding, which would reduce $K_{\rm int}$ and, at equal strength, cancel it. Thus 95.8 µeV per atom is $K_{\rm int}=0.096$ mJ/m². The volume adds the cubic energy $K_1m_x^2m_y^2$ per unit volume, with roughly $K_1=48$ kJ/m³ for iron at room temperature. Since $\mathbf m$ makes an angle $\phi+45^\circ$ with [100], $m_xm_y=\frac12\sin(2\phi+90^\circ)=\frac12\cos2\phi$. If exchange keeps the film of thickness $t$ uniform, its energy per area is, with $c=\cos2\phi$,

$$e=\frac{K_{\rm int}}2(1-c)+\frac{K_1t}{4}c^2,\qquad
\frac{de}{dc}=\frac{K_1t\,c-K_{\rm int}}2 .$$

The derivative vanishes at $c=t_c/t$, where

$$t_c=\frac{K_{\rm int}}{K_1}=\frac{0.0961\times10^{-3}}{48\times10^3}\ \text m=2.0\ \text{nm}.$$

For $t<t_c$ this would require $c>1$. The energy then falls all the way to $c=1$, and [110] is easy. For $t>t_c$ there are two easy axes, at $\pm\phi$ from [110]. At 5 nm, $\cos2\phi=0.40$ and $\phi=33^\circ$. As $t$ grows, this uniform-film formula gives $\phi\to45^\circ$, the cubic axes. The interface energy is not diluted; the volume energy grows past it.

**Q:** What field would pull a 1.5 nm film onto [1-10]?

**A:** Let $\psi$ be the angle from [1-10] and $s=\sin\psi$. Then $c=-(1-2s^2)$, and a field $B$ along [1-10] gives

$$e=K_{\rm int}(1-s^2)+\frac{K_1t}4(1-2s^2)^2-M_sBt\sqrt{1-s^2}.$$

The coefficient of $s^2$ is $-K_{\rm int}-K_1t+M_sBt/2$. The higher coefficients are positive, so $s=0$ is the minimum once this one is no longer negative:

$$B_{\rm sat}=\frac2{M_s}\Big(\frac{K_{\rm int}}t+K_1\Big)=\frac{2(64+48)\times10^3}{1.7\times10^6}\ \text T=0.13\ \text T,$$

with roughly $M_s=1.7$ MA/m.

**Q:** How far should I trust these numbers for my samples?

**A:** Thin Fe films on GaAs(001) do show an easy [110] axis and an interface term of roughly 0.1 mJ/m². I chose the round parameters to reach that size, so the agreement is not a prediction. Two simplifications are serious. The model lets only one of the two interface Fe atoms per cell bond to As, and it uses sharp levels, which in the metal are bands several eV wide. The sign change above shows how much level positions matter. Reconstruction and intermixing also alter the bonds, and I have not calculated their effect.

Temperature matters near $t_c$. If 0.096 mJ/m² is read as a zero-temperature value, and thermal disorder reduces the interface moment to 0.90 of full, a classical mean-field average multiplies $K_{\rm int}$ by 0.73. With $K_1$ held at its room-temperature value, $t_c$ falls to 1.46 nm. In this formula the 1.5 nm film is then just above it, with easy axes about 6° from [110]. The result is marginal: the interface's own $\cos4\phi$ term, listed below and reduced by its mean-field factor 0.36, raises $t_c$ to 1.51 nm, and [110] stays easy. If 0.096 mJ/m² is read as a room-temperature value, this reduction is already included.

The other estimates are for the unreduced $K_{\rm int}$:

- The twist of the magnetization through a 5 nm film is about 0.3°, so treating it as uniform is adequate here.
- In the model, the interface's own $\cos4\phi$ term is about 9% of the volume's at 1.5 nm, and of opposite sign. In real films this thin the effective cubic constant can be much further below the bulk value, which would raise $t_c$ and lower the saturation field, so use a measured $K_1$ where you can.
- Leaving the plane costs 2.7 mJ/m² of demagnetizing energy at 1.5 nm. The in-plane picture holds unless a perpendicular interface anisotropy competes with that.

**Q:** Could strain be the cause instead?

**A:** Equal strain along the two cubic axes keeps the fourfold symmetry and cannot separate [110] from [1-10]. A shear strain $\gamma$ can: its energy density $B_2\gamma m_xm_y$ differs by $B_2\gamma$ in size between the two directions. With $B_2$ of rough size 8 MJ/m³, matching $K_{\rm int}/t=64$ kJ/m³ at 1.5 nm takes $\gamma=0.8\%$. To separate the causes, measure the uniaxial energy per area against thickness. An interface term stays constant, whereas a uniform shear gives a part proportional to $t$. This works if the interface and the strain state do not themselves change with thickness.

**Q:** Would the interface term hold a small memory element at room temperature?

**A:** For a round dot 50 nm across and 1.5 nm thick that reverses uniformly in its plane, the barrier is the energy of [1-10] above [110], which is $K_{\rm int}$ times the area, because the cubic term is equal at both. That is 46 $k_BT$ at 300 K. With the thermal factor 0.73 it is about 33 $k_BT$. I have not calculated non-uniform reversal, or the shape anisotropy of a dot that is not round. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Square operations kept by Fe(001): 8
Square operations kept by Fe/GaAs(001): 4
Free constants in K, fourfold: 1
Free constants in K, Fe/GaAs(001): 2
Free constants in K, twofold axis only: 3
Allowed K, Fe/GaAs(001), cubic axes: [[kyy, kxy], [kxy, kyy]]
Spin-orbit constant xi: 0.050 eV
Exchange splitting: 2.00 eV
Shift per As bond w: 0.060 eV
Levels z2, xz, yz, x2-y2, xy: [1.0, 0.0, 0.0, 0.8, 1.2] eV
d electrons: 7
xz,yz pair splitting, two bonds: 0.0800 eV
xz,yz pair splitting, four half bonds: 0.0e+00 eV
cos2phi amplitude, two bonds: -47.887 ueV
cos4phi amplitude, two bonds: -0.7721 ueV
cos2phi amplitude, four half bonds: 1.0e-10 ueV
cos4phi amplitude, four half bonds: -0.7699 ueV
Power of xi in fourfold cos4phi term: 3.971
E[1-10]-E[110], diagonalization: 95.77 ueV per atom
E[1-10]-E[110], second order: 95.56 ueV per atom
Relative deviation at xi: 2.27e-03
Relative deviation at xi/50: 2.59e-04
Same, bond plane turned 90 deg: -95.77 ueV per atom
Easy axis from [110], bonds turned 20 deg: 28.72 deg
Same difference, x2-y2 level at 0.4 eV: -177.85 ueV per atom
GaAs lattice constant (rough): 0.565 nm
Area per bonded Fe atom: 0.1596 nm2
K_int: 0.0961 mJ/m2
K1 of Fe (rough): 48 kJ/m3
Ms of Fe (rough): 1.70 MA/m
Critical thickness t_c: 2.003 nm
Easy angle from [110] at 1.5 nm: 0.00 deg
Easy angle from [110] at 5.0 nm: 33.19 deg
Saturation field along [1-10], 1.5 nm: 0.1319 T
Thermal interface moment, mean field/kT = 10: 0.900 of full
Thermal factor on K_int: 0.730
t_c with thermal factor: 1.462 nm
Barrier/kT, 50 nm dot, 1.5 nm film, 300 K: 45.6
Magnetoelastic constant, size (rough): 8 MJ/m3
Shear strain equal to K_int at 1.5 nm: 0.80 percent
Exchange stiffness (rough): 20 pJ/m
Twist through 5.0 nm film: 0.307 deg
Twist estimate: 0.315 deg
Demagnetizing cost out of plane, 1.5 nm: 2.72 mJ/m2
```
